# Amar-Family Island Sizes for Critical Size One: test program

```python
# Result under test: the Amar-Family island-size scaling function for critical
# size one,  f(u) = C u exp(-a u^(1/a)),  u = (island size)/(mean island size),
# where a is the only positive root of Gamma(3a)/Gamma(2a) = a^a and
# C = a^(2a-1)/Gamma(2a).  It has unit norm, unit mean and its maximum at u = 1.
# g(a) = ln Gamma(3a) - ln Gamma(2a) - a ln a is increasing and concave.
# Kinetic Monte Carlo of irreversible growth gives an independent distribution.
import math
import random
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import digamma, gammainc


def g(a):
    return math.lgamma(3 * a) - math.lgamma(2 * a) - a * math.log(a)


def g_slope(a):
    return 3 * digamma(3 * a) - 2 * digamma(2 * a) - math.log(a) - 1


def integral(function):
    return (quad(function, 0, 3, epsabs=1e-13, epsrel=1e-12)[0]
            + quad(function, 3, 12, epsabs=1e-13, epsrel=1e-12)[0])


# ---------- Newton iteration from the left, with an error certificate ----------
slope_floor = math.log(27 / 4) - 1
iterates = [0.1]
for _ in range(30):
    step = -g(iterates[-1]) / g_slope(iterates[-1])
    iterates.append(iterates[-1] + step)
    if abs(step) < 1e-13:
        break
a = iterates[-1]
error_bound = abs(g(a)) / slope_floor
assert all(new - old > -1e-13 for old, new in zip(iterates, iterates[1:]))
assert error_bound < 1e-13
C = a ** (2 * a - 1) / math.gamma(2 * a)


def f(u):
    return C * u * math.exp(-a * u ** (1 / a))


# Root found again from the mean of the numerically normalised density.
def mean_minus_one(trial):
    def weight(u):
        return u * math.exp(-trial * u ** (1 / trial))
    return integral(lambda u: u * weight(u)) / integral(weight) - 1


a_quadrature = brentq(mean_minus_one, 0.15, 0.5, xtol=1e-13)
assert abs(a_quadrature - a) < 1e-9
norm = integral(f)
mean = integral(lambda u: u * f(u))
second = integral(lambda u: u * u * f(u))
assert abs(norm - 1) < 1e-9 and abs(mean - 1) < 1e-9
second_formula = a ** (-2 * a) * math.gamma(4 * a) / math.gamma(2 * a)
assert abs(second - second_formula) < 1e-9
width = math.sqrt(second_formula - 1)
peak = minimize_scalar(lambda u: -f(u), bounds=(0.3, 2), method="bounded",
                       options={"xatol": 1e-9}).x
assert abs(peak - 1) < 1e-6


# ---------- monotonicity and concavity of g ----------
def binet_weight(t):
    if t < 0.01:
        return 1 / 12 - t * t / 240
    return 1 / t ** 2 - 1 / (4 * math.sinh(t / 2) ** 2)


for trial in (0.1, 0.27, 1.0):
    def integrand(t):
        return binet_weight(t) * (math.exp(-2 * trial * t)
                                  - math.exp(-3 * trial * t)) / trial
    from_integral = slope_floor + (quad(integrand, 0, 5, limit=200)[0]
                                   + quad(integrand, 5, 60 / trial, limit=200)[0])
    difference = (g(trial + 1e-5) - g(trial - 1e-5)) / 2e-5
    assert abs(from_integral - difference) < 1e-7
grid = np.geomspace(1e-3, 20, 400)
finite_slopes = np.diff([g(x) for x in grid]) / np.diff(grid)
assert np.all(finite_slopes > slope_floor)
assert np.all(np.diff(finite_slopes) < 0)
assert abs(g(1e-8) - math.log(2 / 3)) < 1e-6


# ---------- norm and mean alone do not select the function ----------
def rival(u):
    return math.pi / 2 * u * math.exp(-math.pi * u * u / 4)


assert abs(integral(rival) - 1) < 1e-9
assert abs(integral(lambda u: u * rival(u)) - 1) < 1e-9
rival_peak = minimize_scalar(lambda u: -rival(u), bounds=(0.3, 2),
                             method="bounded").x
assert abs(rival_peak - 1) > 0.1


# ---------- cumulative distributions ----------
def island_fraction(u, order, exponent):
    return gammainc((order + 1) * exponent,
                    order * exponent * u ** (1 / exponent))


def atom_fraction(u):
    return gammainc(3 * a, a * u ** (1 / a))


for u in (0.5, 1.0, 1.5):
    assert abs(quad(f, 0, u)[0] - island_fraction(u, 1, a)) < 1e-9
    assert abs(quad(lambda x: x * f(x), 0, u)[0] - atom_fraction(u)) < 1e-9
a_two = brentq(lambda x: math.lgamma(4 * x) - math.lgamma(3 * x)
               - x * math.log(2 * x), 0.05, 1.0)


# ---------- rate equations: small-size limit with equal capture numbers ----------
def rates(theta, y, ratio=1e8):
    monomers, islands, dimers = y
    birth = ratio * monomers ** 2
    return [1 - 2 * birth - ratio * monomers * islands, birth,
            birth - ratio * monomers * dimers]


end = solve_ivp(rates, (0, 0.1), [0, 0, 0], method="Radau",
                rtol=1e-8, atol=1e-14).y[:, -1]
rate_z = 0.1 * rates(0.1, end)[1] / end[1]
rate_size = (0.1 - end[0]) / end[1]
rate_f_small = end[2] * rate_size ** 2 / (0.1 - end[0])
assert abs(rate_f_small / rate_z - 1) < 0.03 and rate_f_small > 0.2

# ---------- worked example: rough typical values for Fe on Fe(001) ----------
temperature = 300.0      # K
flux = 0.03              # monolayers per second
barrier = 0.45           # eV
prefactor = 1e12         # 1/s, total over the four directions
bond = 0.6               # eV, dimer bond
spacing_nm = 0.287
coverage = 0.10
k_ev = constants.k / constants.e
hop_rate = prefactor * math.exp(-barrier / (k_ev * temperature))
hop_ratio = hop_rate / flux
side = 256
area = side * side
neighbours = [((s // side) * side + (s + 1) % side,
               (s // side) * side + (s - 1) % side,
               (s + side) % area, (s - side) % area) for s in range(area)]


def island_sizes(filled):
    # Connected groups of two or more atoms, with periodic boundaries.
    occupied = np.frombuffer(bytes(filled), dtype=np.uint8).reshape(side, side) > 0
    label = np.arange(area).reshape(side, side)
    rows, cols = [], []
    for axis in (0, 1):
        bonded = occupied & np.roll(occupied, -1, axis)
        rows.append(label[bonded])
        cols.append(np.roll(label, -1, axis)[bonded])
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    graph = coo_matrix((np.ones(len(rows)), (rows, cols)), shape=(area, area))
    counts = np.bincount(connected_components(graph, directed=False)[1])
    return counts[counts > 1]


def grow(seed, relax):
    # Irreversible growth: an atom with any neighbour never moves again.
    # With relax, an atom attached by one bond may step once to a better site.
    rnd = random.Random(seed).random
    filled = bytearray(area)
    slot = [-1] * area
    adatoms = []
    target = int(coverage * area)
    atoms = arrivals = half_islands = 0

    def drop(k):
        last = adatoms.pop()
        if k < len(adatoms):
            adatoms[k] = last
            slot[last] = k

    while atoms < target:
        pick = rnd() * (area + hop_ratio * len(adatoms))
        if pick < area:
            site = int(pick)
            arrivals += 1
            if filled[site]:
                continue
            if atoms == target // 2:
                half_islands = len(island_sizes(filled))
            atoms += 1
            index = -1
        else:
            index = int((pick - area) / hop_ratio)
            old = adatoms[index]
            site = neighbours[old][int(4 * rnd())]
            filled[old] = 0
            slot[old] = -1
        p, q, r, s = neighbours[site]
        if filled[p] or filled[q] or filled[r] or filled[s]:
            if index >= 0:
                drop(index)
            if relax and filled[p] + filled[q] + filled[r] + filled[s] == 1:
                better = [v for v in (p, q, r, s) if not filled[v]
                          and sum(filled[w] for w in neighbours[v]) >= 2]
                if better:
                    site = better[int(rnd() * len(better))]
            filled[site] = 1
            for v in neighbours[site]:
                if slot[v] >= 0:
                    k = slot[v]
                    slot[v] = -1
                    drop(k)
        else:
            filled[site] = 1
            if index < 0:
                slot[site] = len(adatoms)
                adatoms.append(site)
            else:
                slot[site] = index
                adatoms[index] = site
    return island_sizes(filled), half_islands, 1 - atoms / arrivals


def pooled(seeds, relax):
    runs = [grow(seed, relax) for seed in seeds]
    return (np.concatenate([run[0] for run in runs]),
            sum(run[1] for run in runs), np.mean([run[2] for run in runs]))


def largest_gap(sizes, order, exponent):
    average = sizes.mean()
    return max(abs(np.mean(sizes <= s)
                   - island_fraction((s + 0.5) / average, order, exponent))
               for s in range(1, sizes.max() + 1))


sizes, half_count, on_top = pooled((1, 2, 3), False)
compact, _, _ = pooled((4, 5), True)
S = sizes.mean()
density = len(sizes) / (3 * area)
compact_density = len(compact) / (2 * area)
gap_one = largest_gap(sizes, 1, a)
gap_two = largest_gap(sizes, 2, a_two)
assert gap_one < 0.12
assert gap_one < gap_two
growth_exponent = math.log(len(sizes) / half_count) / math.log(2)
assert growth_exponent > 0
small_mc = np.mean(sizes <= 4) * S / 3
small_formula = np.mean([f(s / S) for s in (2, 3, 4)])
discrete_norm = sum(f(s / S) / S for s in range(2, int(6 * S)))
discrete_mean = sum(s / S * f(s / S) / S for s in range(2, int(6 * S)))

capture_rate = flux / density
breakup_rate = hop_rate * math.exp(-bond / (k_ev * temperature))
assert breakup_rate < 1e-3 * capture_rate
limit_temperature = (barrier + bond) / (k_ev * math.log(prefactor / capture_rate))
wigner = 1 + (constants.h * prefactor / (constants.k * temperature)) ** 2 / 24

# ---------- printed results ----------
print("Newton iterates a:", " ".join(f"{x:.8f}" for x in iterates))
print(f"root a = {a:.12f}; 1/a = {1 / a:.6f}; C = {C:.10f}")
print(f"slope floor ln(27/4)-1 = {slope_floor:.6f}; g'(a) = {g_slope(a):.6f}")
print(f"residual error bound on a (before rounding) = {error_bound:.1e}")
print(f"root from quadrature of the mean = {a_quadrature:.10f}")
print(f"norm = {norm:.10f}; mean = {mean:.10f}; peak u = {peak:.6f}")
print(f"peak height f(1) = {f(1):.6f}; second moment = {second:.6f}")
print(f"standard deviation of u = {width:.6f}")
print(f"rival with unit norm and mean: peak u = {rival_peak:.4f}")
for u in (0.25, 0.5, 1.0, 1.5, 2.0):
    print(f"u = {u:.2f}: f = {f(u):.5f}, islands below = "
          f"{island_fraction(u, 1, a):.5f}, atoms below = {atom_fraction(u):.5f}")
print(f"rate equations: z = {rate_z:.4f}, f at dimer size = {rate_f_small:.4f}")
print(f"inputs: T = {temperature:.0f} K, flux = {flux} ML/s, coverage = {coverage}")
print(f"inputs: barrier = {barrier} eV, prefactor = {prefactor:.0e} 1/s")
print(f"inputs: dimer bond = {bond} eV, site spacing = {spacing_nm} nm")
print(f"hop rate = {hop_rate:.4e} 1/s; hop rate/flux = {hop_ratio:.4e}")
print(f"simulation: {side} x {side} sites, 3 runs, {len(sizes)} islands")
print(f"mean island size S = {S:.2f} atoms; density = {density:.5f} per site")
print(f"island density = {density / (spacing_nm * 1e-7) ** 2:.3e} cm^-2")
print(f"equivalent diameter at S = "
      f"{2 * spacing_nm * math.sqrt(S / math.pi):.3f} nm")
print(f"simulated standard deviation of u = {sizes.std() / S:.4f}")
print(f"largest cumulative gap: size-one formula {gap_one:.4f}, "
      f"size-two formula {gap_two:.4f}")
print(f"critical size two: a = {a_two:.6f}")
edges = [math.floor(x * S) + 0.5 for x in (0, 0.4, 0.8, 1.2, 1.6, 2.0)]
edges[0] = 1.5
for low, high in zip(edges, edges[1:]):
    simulated = np.mean((sizes > low) & (sizes < high))
    formula = island_fraction(high / S, 1, a) - island_fraction(low / S, 1, a)
    print(f"islands of {low + 0.5:.0f} to {high - 0.5:.0f} atoms: "
          f"simulated {simulated:.4f}, formula {formula:.4f}")
print(f"mean f for 2 to 4 atoms: simulated {small_mc:.4f}, "
      f"formula {small_formula:.4f}")
print(f"simulated d ln N/d ln coverage (0.05 to 0.10) = {growth_exponent:.4f}")
print(f"sums over s >= 2 at this S: norm {discrete_norm:.5f}, "
      f"mean {discrete_mean:.5f}")
print(f"edge relaxation (2 runs, {len(compact)} islands): density = "
      f"{compact_density:.5f} per site")
print(f"edge relaxation: S = {compact.mean():.2f} atoms, standard deviation "
      f"of u = {compact.std() / compact.mean():.4f}")
print(f"edge relaxation: gap to size-one formula = {largest_gap(compact, 1, a):.4f}")
print(f"fraction of arrivals landing on occupied sites = {on_top:.4f}")
print(f"capture rate per island = {capture_rate:.3f} 1/s")
print(f"dimer breakup rate = {breakup_rate:.3e} 1/s")
print(f"breakup equals capture (density held fixed) at {limit_temperature:.0f} K")
print(f"Wigner tunnelling factor = {wigner:.5f}")
print("done: every assertion held")
```

Output:

```
Newton iterates a: 0.10000000 0.24420540 0.27120497 0.27149980 0.27149983 0.27149983
root a = 0.271499834621; 1/a = 3.683243; C = 1.1090983206
slope floor ln(27/4)-1 = 0.909543; g'(a) = 1.038785
residual error bound on a (before rounding) = 9.8e-16
root from quadrature of the mean = 0.2714998346
norm = 1.0000000000; mean = 1.0000000000; peak u = 1.000000
peak height f(1) = 0.845394; second moment = 1.187529
standard deviation of u = 0.433046
rival with unit norm and mean: peak u = 0.7979
u = 0.25: f = 0.27682, islands below = 0.03464, atoms below = 0.00577
u = 0.50: f = 0.54295, islands below = 0.13761, atoms below = 0.04578
u = 1.00: f = 0.84539, islands below = 0.50566, atoms below = 0.32834
u = 1.50: f = 0.49669, islands below = 0.86634, atoms below = 0.77166
u = 2.00: f = 0.06781, islands below = 0.99047, atoms below = 0.97976
rate equations: z = 0.3451, f at dimer size = 0.3502
inputs: T = 300 K, flux = 0.03 ML/s, coverage = 0.1
inputs: barrier = 0.45 eV, prefactor = 1e+12 1/s
inputs: dimer bond = 0.6 eV, site spacing = 0.287 nm
hop rate = 2.7563e+04 1/s; hop rate/flux = 9.1878e+05
simulation: 256 x 256 sites, 3 runs, 793 islands
mean island size S = 24.77 atoms; density = 0.00403 per site
island density = 4.897e+12 cm^-2
equivalent diameter at S = 1.612 nm
simulated standard deviation of u = 0.5186
largest cumulative gap: size-one formula 0.0592, size-two formula 0.1195
critical size two: a = 0.297584
islands of 2 to 9 atoms: simulated 0.1211, formula 0.0793
islands of 10 to 19 atoms: simulated 0.2623, formula 0.2492
islands of 20 to 29 atoms: simulated 0.2598, formula 0.3329
islands of 30 to 39 atoms: simulated 0.2194, formula 0.2448
islands of 40 to 49 atoms: simulated 0.1072, formula 0.0821
mean f for 2 to 4 atoms: simulated 0.3228, formula 0.1343
simulated d ln N/d ln coverage (0.05 to 0.10) = 0.1313
sums over s >= 2 at this S: norm 0.99804, mean 0.99993
edge relaxation (2 runs, 533 islands): density = 0.00407 per site
edge relaxation: S = 24.58 atoms, standard deviation of u = 0.5381
edge relaxation: gap to size-one formula = 0.0828
fraction of arrivals landing on occupied sites = 0.0511
capture rate per island = 7.438 1/s
dimer breakup rate = 2.295e-06 1/s
breakup equals capture (density held fixed) at 476 K
Wigner tunnelling factor = 1.00107
done: every assertion held
```
